## Model and target

I take spins $s_i=\pm1$ on a chain of spacing $a$ and count each pair once:

$$-\frac{H}{k_BT}=\sigma K\sum_{i<j}\frac{s_is_j}{|i-j|^{1+\sigma}}+K_1\sum_i s_is_{i+1}.$$

Here $K>0$, and $\epsilon=1-\sigma$ satisfies $0\le\epsilon\ll1$. The prefactor $\sigma$ is a normalisation that equals 1 for the inverse-square chain. The nearest-neighbour coupling $K_1$ lets me make spin reversals rare at fixed $K$.

A kink is a bond between opposite spins, and $y$ is its fugacity. The short-distance cutoff grows by a factor $e^l$, and a subscript 0 marks a value at $l=0$. I write $M$ for the spontaneous magnetisation per spin, $K_c$ for the value of $K_0$ at the transition, and $t=(T-T_c)/T_c$.

I want the Anderson–Yuval–Hamann flow, to lowest order in $y$,

$$\frac{dy}{dl}=(1-2K)\,y,\qquad \frac{dK}{dl}=\epsilon K-4Ky^2, \tag{1}$$

and three consequences. At $\sigma=1$ the magnetisation jumps to zero from a value with $K_cM^2=1/2$, and the correlation length above $T_c$ grows as $\xi\sim\exp(B/\sqrt t)$. For small $\epsilon>0$ it grows as $t^{-\nu}$, with $1/\nu=\sqrt{2(1-\sigma)}$ to leading order.

## Route 1: decimation of the kink gas

### From spins to kinks

I fix the spins to $+1$ at both ends and treat position as continuous. A configuration is then an even number $n$ of kinks at $x_1<\dots<x_n$, with

$$\frac{ds}{dx}=2\sum_i q_i\,\delta(x-x_i).$$

The charges $q_i=\pm1$ alternate and sum to zero. I define

$$U(r)=\frac{(r/a)^\epsilon-1}{\epsilon},$$

which becomes $\ln(r/a)$ as $\epsilon\to0$. The long-range kernel is $\sigma a^{-\epsilon}r^{-1-\sigma}=-U''(r)$, which equals $\partial_x\partial_{x'}U(|x-x'|)$ at $r=|x-x'|$. One integration by parts in each variable replaces both spins by their derivatives. The terms that belong to a single kink come from distances of order $a$, and I put them into $y$. Relative to the uniform state the partition function is

$$\mathcal Z=\sum_{n\ \mathrm{even}}y^n\int\prod_i\frac{dx_i}{a}\,\exp\Big[4K\sum_{i<j}q_iq_jU(x_j-x_i)\Big], \tag{2}$$

where I impose $x_{i+1}-x_i\ge a$.

The lattice fixes $y_0$. At $\sigma=1$ a reversed block of $N$ spins creates, on each of its two sides, $\min(r,N)$ antiparallel pairs at a distance of $r$ sites. Each pair costs twice its coupling $K/r^2$. With Euler's constant $\gamma$, the total cost at large $N$ is

$$4K\sum_{r\ge1}\frac{\min(r,N)}{r^2}+4K_1\simeq4K(\ln N+1+\gamma)+4K_1 .$$

This gives the pair weight $y^2N^{-4K}$ of (2), with $\ln y_0=-2K_0(1+\gamma)-2K_1$.

### Removing the closest pairs

I raise the minimum separation from $a$ to $ae^{dl}$. To first order in $dl$, each configuration to be removed contains one pair of neighbouring kinks whose distance lies in a window of width $a\,dl$. Such a pair is a reversed segment of length $a$, centred at some $x$ in a background $s(x)$. Its left and right charges are $-s(x)$ and $+s(x)$. Since $U(a)=0$, its own weight is $y^2\,dl\,dx/a$.

The remaining kinks produce the potential $\phi(x)=\sum_jq_jU(|x-x_j|)$. The pair's interaction with them adds to the exponent

$$4Ks(x)\,[\phi(x+a/2)-\phi(x-a/2)]\simeq4Ka\,s(x)\phi'(x).$$

I expand to first order in $a\phi'$ and integrate over $x$. The weight of the remaining configuration is multiplied by

$$1+y^2dl\int\frac{dx}{a}\,\big[1+4Ka\,s(x)\phi'(x)\big].$$

The first term of the integral is proportional to the chain length and shifts the free energy. I integrate the second by parts, and neutrality removes the boundary term:

$$\int s\,\phi'\,dx=-2\sum_iq_i\phi(x_i)=-4\sum_{i<j}q_iq_jU(x_j-x_i).$$

I have left out contributions from within a distance of order $a$ of each kink. They give a factor $1+O(y^2dl)$ per kink, hence a term of order $y^3$ in $dy/dl$.

The exponent in (2) thus changes by $4(-4Ky^2dl)\sum_{i<j}q_iq_jU$. This has the form of the original interaction, with

$$\delta K=-4Ky^2\,dl .$$

### Restoring the form of the partition function

I now express (2) through $a'=ae^{dl}$. The measure supplies a factor $e^{dl}$ per kink. The interaction obeys

$$U_a(r)=e^{\epsilon\,dl}\,U_{a'}(r)+\frac{e^{\epsilon\,dl}-1}{\epsilon}.$$

The first term multiplies $K$ by $1+\epsilon\,dl$. The second equals $dl$ to first order and multiplies $4K\sum_{i<j}q_iq_j$. Neutrality gives $\sum_{i<j}q_iq_j=-n/2$, so each kink acquires a factor $e^{-2K\,dl}$. Altogether $\delta y=(1-2K)y\,dl$ and $\delta K=(\epsilon K-4Ky^2)\,dl$, which is (1).

### The jump

A removed segment covers a given point with probability $y^2dl$ and reverses the spin there. The original spin therefore averages to $m(l)$ times the coarse spin, where

$$\frac{dm}{dl}=-2y^2m,\qquad m(0)=1 .$$

Comparison with (1) at $\sigma=1$ gives

$$K(l)=K_0\,m(l)^2. \tag{3}$$

With $u=1-2K$, the flow at $\sigma=1$ conserves

$$C=4y^2-f(u),\qquad f(u)=-2u-2\ln(1-u)=u^2+O(u^3).$$

The function $f$ is positive except at $u=0$, and $u$ increases along the flow. If $u_0<0$ and $C\le0$, the flow ends at $y=0$, where $f(u)=-C$ and $K(\infty)\ge1/2$. No kinks remain, so $M=m(\infty)$ and $K_0M^2=K(\infty)$. If $C>0$, the fugacity cannot vanish, $u$ passes through zero, and $y$ then grows. I identify this growth with the disordered phase.

The transition is therefore the branch $C=0$, $u_0<0$, which ends at $K=1/2$. As $T$ approaches $T_c$ from below, (3) gives

$$K_cM^2=\tfrac12 .$$

### The correlation length

Both $K_0$ and $\ln y_0$ are proportional to $1/T$. Differentiating $C$ at the critical values $K_c$ and $y_c$ gives $C\simeq ct$, with

$$c=4K_c-2-8y_c^2\ln y_c>0 .$$

I take $\xi\sim ae^{l^*}$, where $l^*$ is the scale at which $u$ reaches a fixed value $u_1$ between 0 and 1. From $du/dl=4(1-u)y^2$,

$$l^*=\int_{u_0}^{u_1}\frac{du}{(1-u)\,[C+f(u)]}.$$

I substitute $u=\sqrt C\,v$ and let $C\to0$. Then $\sqrt C\,l^*$ tends to $\int_{-\infty}^{\infty}dv/(1+v^2)=\pi$ for any such $u_1$, so

$$\xi\sim a\exp(B/\sqrt t),\qquad B=\pi/\sqrt c .$$

For a model chain with an assumed $K_c$ of 0.6, these formulas give a critical fugacity of 0.0940, a jump in $M$ of 0.913, and a constant $B$ of 4.17.

### Decay slower than inverse-square

For $\epsilon>0$, (1) has a fixed point at $K^*=1/2$, $y^{*2}=\epsilon/4$. Small deviations obey

$$\frac{d\,\delta K}{dl}=-4y^*\delta y,\qquad\frac{d\,\delta y}{dl}=-2y^*\delta K .$$

The eigenvalues satisfy $\mu^2=8y^{*2}=2\epsilon$. A deviation proportional to $t$ grows as $te^{\mu l}$ with the positive root, and reaches a fixed size at $e^l\propto t^{-1/\mu}$. Hence

$$1/\nu=\sqrt{2(1-\sigma)} .$$

## Route 2: elimination of oscillators from a transfer Hamiltonian

### An operator form of the chain

Here I start again from the spins. Let $\tau_x$ and $\tau_z$ be Pauli matrices, with $s(x)$ the eigenvalue of $\tau_z$. A chain in which each reversal has weight $\Delta\,dx$, with no further interaction, has the transfer operator $\exp(L\Delta\tau_x)$ over a length $L$. To generate the long-range coupling I attach oscillators:

$$\hat H=-\Delta\tau_x+\tau_z\sum_k\lambda_k(b_k+b_k^\dagger)+\sum_k\omega_kb_k^\dagger b_k .$$

All energies in $\hat H$ are inverse lengths. For a given path $s(x)$, the oscillator trace in $\mathrm{Tr}\,e^{-L\hat H}$ is Gaussian. For $L\to\infty$ it multiplies the weight of the path by

$$\exp\Big[\sum_k\lambda_k^2\iint_{x<x'}s(x)s(x')\,e^{-\omega_k(x'-x)}\,dx\,dx'\Big].$$

I choose the spectrum

$$\sum_k\lambda_k^2\,\delta(\omega-\omega_k)=\kappa\Lambda^\epsilon\omega^\sigma,\qquad0<\omega<\Lambda .$$

Since $\int_0^\infty\omega^\sigma e^{-\omega r}d\omega=\Gamma(1+\sigma)\,r^{-1-\sigma}$, the kernel at $\Lambda r\gg1$ is $\kappa\,\Gamma(1+\sigma)\Lambda^\epsilon r^{-1-\sigma}$. It matches the chain for $\Lambda_0=1/a$ and $\kappa_0=K_0/\Gamma(\sigma)$, so $\kappa=K$ at $\sigma=1$. The second dimensionless coupling is $g=\Delta/\Lambda$.

### One fast oscillator

I take one oscillator of frequency $\Lambda>2\Delta$ and coupling $\lambda$, and use second-order perturbation theory. The unperturbed states $|\pm,n\rangle$ have $\tau_x=\pm1$ and energy $\mp\Delta+n\Lambda$. The coupling connects $|\pm,0\rangle$ to $|\mp,1\rangle$ across a gap $\Lambda\pm2\Delta$. The two lowest levels become

$$E_\pm=\mp\Delta-\frac{\lambda^2}{\Lambda\pm2\Delta}.$$

Half their difference is the new reversal amplitude:

$$\Delta'=\Delta\Big[1-\frac{2\lambda^2}{\Lambda^2-4\Delta^2}\Big]. \tag{4}$$

The parity $\tau_x(-1)^{b^\dagger b}$ is conserved, so $|+,0\rangle$ and $|-,0\rangle$ do not mix. With $A_\pm=\lambda/(\Lambda\pm2\Delta)$, the normalised perturbed states are

$$|\psi_\pm\rangle=\big(1-\tfrac12A_\pm^2\big)|\pm,0\rangle-A_\pm|\mp,1\rangle+O(\lambda^2)\,|\pm,2\rangle .$$

Parity also makes the diagonal elements of $\tau_z$ vanish. Within this doublet $\tau_z$ is therefore replaced by $z\tau_z$, where, to order $\lambda^2$,

$$z=\langle\psi_-|\tau_z|\psi_+\rangle=1-\tfrac12(A_+-A_-)^2=1-\frac{8\Delta^2\lambda^2}{(\Lambda^2-4\Delta^2)^2}. \tag{5}$$

For assumed values of 0.01 for $\lambda/\Lambda$ and 0.1 for $\Delta/\Lambda$, diagonalisation with four oscillator levels gives $1-\Delta'/\Delta$ as 2.08 × 10⁻⁴ and $1-z$ as 8.68 × 10⁻⁶. Equations (4) and (5) give 2.08 × 10⁻⁴ and 8.68 × 10⁻⁶.

### The flow

I eliminate all oscillators with $\Lambda e^{-dl}<\omega<\Lambda$. To first order in $dl$ their effects add, so $\lambda^2$ is replaced by $\kappa\Lambda^2dl$. To lowest order in $g$, (4) and (5) become

$$\Delta'=\Delta\,(1-2\kappa\,dl),\qquad z=1-8\kappa g^2dl .$$

The slower oscillators couple through $\tau_z$, and I treat their displacements as static during the step. Each remaining $\lambda_k$ is then multiplied by $z$. Writing the spectrum with $\Lambda'=\Lambda e^{-dl}$ gives $\kappa'=\kappa z^2e^{\epsilon\,dl}$ and $g'=\Delta'/\Lambda'$, so

$$\frac{dg}{dl}=(1-2\kappa)\,g,\qquad\frac{d\kappa}{dl}=\epsilon\kappa-(4\kappa g)^2. \tag{6}$$

I define the fugacity of this route by $y=2g\sqrt\kappa$. Then

$$\frac{dy}{dl}=\Big(1-2\kappa+\frac\epsilon2\Big)y-2y^3,\qquad\frac{d\kappa}{dl}=\epsilon\kappa-4\kappa y^2 .$$

At $\sigma=1$ this is (1) to the order kept. For $\epsilon>0$ the value of $\kappa$ at which a small $y$ is stationary is shifted by $\epsilon/4$.

### The three consequences from (6)

The measured spin is the operator $\tau_z$ to which the oscillators couple. Its accumulated factor $m$, the product of all the $z$, therefore satisfies $\kappa=K_0m^2$ at $\sigma=1$. With $u=1-2\kappa$, the flow (6) at $\sigma=1$ conserves

$$\tilde C=8g^2-\tilde f(u),\qquad\tilde f(u)=\frac{2}{1-u}+2\ln(1-u)-2=u^2+O(u^3).$$

The function $\tilde f$ is positive except at $u=0$. Trajectories with $u_0<0$ and $\tilde C\le0$ end at $g=0$, where $\tau_z$ commutes with the Hamiltonian and $M=m(\infty)$. The last of them, $\tilde C=0$, ends at $\kappa=1/2$. This gives $K_cM^2=1/2$.

For $\kappa>1/2$, the invariant increases when $\kappa$ falls or $g$ rises. I take $g_0$ to rise smoothly with $T$, so $\tilde C\simeq\tilde ct$ with $\tilde c>0$. The equation for $u$ is

$$\frac{du}{dl}=(1-u)^2\,[\tilde C+\tilde f(u)] .$$

Scaling $u$ by $\sqrt{\tilde C}$ gives $\sqrt{\tilde C}\,l^*\to\pi$ for the passage from negative to positive $u$. With $\xi\sim e^{l^*}/\Lambda_0$ I obtain $\xi\sim a\exp(B/\sqrt t)$, now with $B=\pi/\sqrt{\tilde c}$.

For $\epsilon>0$ the fixed point of (6) is $\kappa^*=1/2$, $g^{*2}=\epsilon/8$. The linearised flow is

$$\frac{d\,\delta\kappa}{dl}=-\epsilon\,\delta\kappa-8g^*\delta g,\qquad\frac{d\,\delta g}{dl}=-2g^*\delta\kappa .$$

Its eigenvalues obey $\mu^2+\epsilon\mu-2\epsilon=0$. The positive root gives $1/\nu=\sqrt{2(1-\sigma)}+O(\epsilon)$.

## The flow for a Kondo impurity

I apply (1) to a model spin-1/2 impurity in a metal line, with $\hbar=1$. The electrons are free, with half bandwidth $D$ and constant density of states $\rho$ per spin. Their spin $\mathbf s^e$ at the impurity couples to the impurity spin $\mathbf S$ through

$$J_zS_zs^e_z+J_\perp(S_xs^e_x+S_ys^e_y),\qquad J_\perp>0 .$$

In an expansion in $J_\perp$, imaginary time plays the part of $x$, with $a\sim1/D$, and the alternating spin flips are the kinks. Each flip moves one electron between the spin channels and changes each phase shift by $2\delta$ in magnitude, where $\delta=\pi\rho J_z/4$ to first order.

By the Nozières–De Dominicis theorem, for flips separated by times long compared with $1/D$, each channel contributes $\prod_{i<j}|x_i-x_j|^{q_iq_j(1-2\delta/\pi)^2}$. The two channels together give (2) at $\sigma=1$, with $K=\frac{1}{2}(1-2\delta/\pi)^2$. At $J_z=0$ two flips a time $r$ apart have weight $(\rho J_\perp/2r)^2$. To first order, therefore, $u=\rho J_z$ and $y=\rho J_\perp/2$, and to second order (1) reads

$$\frac{d(\rho J_z)}{dl}=(\rho J_\perp)^2,\qquad\frac{d(\rho J_\perp)}{dl}=\rho J_z\,\rho J_\perp .$$

The ordered phase corresponds to $J_z\le-J_\perp$. For $|J_z|<J_\perp$ the solution of these two equations diverges at

$$l_K=\frac{\arccos(J_z/J_\perp)}{\rho\sqrt{J_\perp^2-J_z^2}},$$

and I define $k_BT_K=De^{-l_K}$. With assumed values of 2 eV for $D$ and 0.2 for $\rho J_\perp$, the model gives:

| assumed $\rho J_z$ | $l_K$ | $T_K$ in K |
|---|---|---|
| 0.1 | 6.05 | 54.9 |
| 0 | 7.85 | 9.01 |
| −0.1 | 12.1 | 0.130 |

## What each route assumes

**Both routes** replace the lattice by a continuum with the same long-distance kernel and represent the short-distance couplings by one reversal weight. Both take that weight to be small and the bare couplings to be smooth in $T$. Both identify a growing reversal weight with disorder, and the length at which it has grown with $\xi$. The constant $B$ contains the temperature derivative of each route's own invariant, so it depends on the short-distance definition of the model.

**Route 1** assumes a dilute gas of kinks with a hard core. It keeps the interaction of a removed pair to first order in $a\phi'$, which presumes that the remaining kinks are many cutoff lengths away. It drops terms of order $y^3$ in $dy/dl$ and of order $y^4$ in $dK/dl$.

**Route 2** assumes a sharp frequency cutoff and $g\ll1$. Its expansion parameter within a step is $\kappa\,dl$, so $\kappa$ may be near $1/2$. It projects the Hamiltonian back on its original form, dropping the dependence of $z$ on the slow frequencies and terms of higher order in the slow displacements. It determines the sign and the quadratic order of the screening term, while the coefficient 4 follows from my definition $y=2g\sqrt\kappa$. A constant rescaling of $y$ leaves the jump and the eigenvalues unchanged.

**The truncation** sets the order to which $\nu$ is determined. If I add a term $by^3$ to $dy/dl$ in (1), the eigenvalue equation becomes

$$\mu^2-\tfrac12b\epsilon\,\mu-2\epsilon\big(1+\tfrac14b\epsilon\big)=0,$$

with the positive root $\mu=\sqrt{2\epsilon}+b\epsilon/4+O(\epsilon^{3/2})$. The two routes differ at order $\epsilon$, where the dropped cubic term enters, and their common leading term $1/\nu=\sqrt{2(1-\sigma)}$ is independent of $b$.